# Accumulation Dispersion Without Interface Traps: The Case for Border Traps

**The argument under comment.** A capacitor with 5 nm of Al2O3 on n-type InP is biased in accumulation. Its parallel capacitance is 1.013 µF/cm² at 1 kHz and 0.960 µF/cm² at 1 MHz. The argument runs: interface traps follow a slow signal and not a fast one; the excess at low frequency is therefore their capacitance; the high-low frequency formula turns it into a density of $3.6\times10^{12}$ cm⁻² eV⁻¹.

The premise holds for some frequency range. What is missing is a check that, in accumulation, this range overlaps 1 kHz to 1 MHz. The check needs the response time of a trap.

## How fast is an interface trap in accumulation?

Let a trap of energy $E$ have occupation $f$, capture rate $c=n\sigma v$ and emission rate $g$, where $n$ is the electron density near the interface, $\sigma$ the cross section and $v$ the electron velocity. Then

$$\dot f=c(1-f)-gf=-(c+g)(f-f_s),\qquad f_s=\frac{c}{c+g}.$$

Detailed balance requires $g/c=\exp[(E-E_F)/kT]$, so $f_s$ is the Fermi function, also for a degenerate electron gas. Apply a small potential $\varphi e^{i\omega t}$ at the trap, measured from the grounded semiconductor. It lowers the electron energy by $e\varphi$, hence $\delta f_s=f(1-f)\,e\varphi/kT$, where $f$ now denotes the equilibrium value. The change of $c+g$ multiplies $f-f_s$, which vanishes in equilibrium, and drops out at first order. With $\tau=1/c$ we have $c+g=c/f=1/(\tau f)$, so $i\omega\,\delta f=-(\delta f-\delta f_s)/(\tau f)$ and

$$\delta f=\frac{e\varphi}{kT}\,\frac{f(1-f)}{1+i\omega\tau f}.$$

Let the traps have density $N$ per volume and energy, constant over several $kT$, and let $\tau$ not depend on $E$. Because $f(1-f)\,dE/kT=-df$, the energy sum becomes an integral over $f$ from 0 to 1. The trap charge density is

$$\rho=-e^2N\chi\varphi,\qquad \chi=\int_0^1\frac{df}{1+i\omega\tau f}=\frac{\ln(1+i\omega\tau)}{i\omega\tau}.$$

With $u=\omega\tau$, $\mathrm{Re}\,\chi=\arctan(u)/u$ and $-\mathrm{Im}\,\chi=\ln(1+u^2)/(2u)$. For interface traps the same $\chi$ multiplies $e^2D_{it}$, with $D_{it}$ per area and energy.

Take $n=10^{19}$ cm⁻³, $\sigma=10^{-15}$ cm² and $v=5\times10^7$ cm/s. Then $\tau_0=1/(n\sigma v)=2\times10^{-12}$ s, and at 1 MHz $\omega\tau_0=1.3\times10^{-5}$. Since $\mathrm{Re}\,\chi\approx1-u^2/3$, the traps follow the signal fully. A density of $5\times10^{12}$ cm⁻² eV⁻¹ raises the capacitance from 0.904 to 0.991 µF/cm², but the relative change between 1 kHz and 1 MHz is $3\times10^{-12}$. Such traps are present in the capacitance and absent from its dispersion.

To rescue the argument one must slow the traps down. It helps to know where $\mathrm{Re}\,\chi$ steps from 1 to 0. Put $y=\ln u$ and write

$$\mathrm{Re}\,\chi=\int_0^1\frac{df}{1+e^{2(y+\ln f)}},\qquad -\frac{d\,\mathrm{Re}\,\chi}{dy}=\int_0^1\tfrac12\,\mathrm{sech}^2(y+\ln f)\,df.$$

Each $f$ contributes a peak of unit area and variance $\pi^2/12$, centred at $y=-\ln f$. Over $0<f<1$ the quantity $-\ln f$ has mean 1 and variance $2-1=1$. The step thus has mean position $y=1$ and variance $1+\pi^2/12$. Setting $\ln(\omega/n\sigma v)=1$ at fixed $n$ and $v$ gives the cross section needed: $4.6\times10^{-24}$ cm² for a step at 1 kHz and $4.6\times10^{-21}$ cm² at 1 MHz. Alternatively, with $\sigma$ unchanged, $n$ would have to be $1.5\times10^{12}$ cm⁻³ for a step at 31.6 kHz, which is depletion and not accumulation.

A single slow group also has the wrong shape. Centred at 31.6 kHz, with the semiconductor capacitance held fixed and a density of $10^{12}$ cm⁻² eV⁻¹, it puts 17, 67 and 16 % of its fall between 1 kHz and 1 MHz into the three successive decades; at $2.7\times10^{12}$, the density that gives the full observed fall, the shares are 15, 67 and 18 %. The capacitor under discussion shows 37, 33 and 29 %.

## Traps inside the oxide

A trap at depth $x$ in the oxide is reached by tunnelling. The wave function decays as $e^{-\kappa x}$ and the capture rate as its square:

$$\tau(x)=\tau_0e^{2\kappa x},\qquad \kappa=\sqrt{2m_{ox}E_b}/\hbar.$$

A barrier $E_b=2.3$ eV above the Fermi level and an oxide mass of $0.23\,m_0$ give $\kappa=3.73$ nm⁻¹. A length of 2.6 nm then spans the nineteen powers of $e$ between picoseconds and a fraction of a millisecond. I assume that $N$ is uniform in depth and energy, that $\kappa$ is constant, and that the traps exchange electrons with the semiconductor and not with the gate. The last assumption is revisited below.

With oxide permittivity $\varepsilon$, Poisson's equation $\varepsilon\varphi''=-\rho$ reads

$$\varepsilon\varphi''=e^2N\chi(x)\,\varphi,\qquad \varepsilon\varphi'(0)=C_s\varphi(0).$$

The boundary condition is Gauss's law: the semiconductor carries the charge $-C_s\varphi(0)$ per area, which equals the displacement $-\varepsilon\varphi'(0)$. At the gate, $x=t$, the charge is $+\varepsilon\varphi'(t)$. Define $Q(x)=\varepsilon\varphi'/\varphi$. The measured admittance per area is $i\omega Q(t)=G+i\omega C$, so $Q(t)=C-iG/\omega$. Differentiation gives

$$Q'=\frac{\varepsilon\varphi''}{\varphi}-\frac{\varepsilon\varphi'^2}{\varphi^2}=e^2N\chi-\frac{Q^2}{\varepsilon},\qquad Q(0)=C_s.$$

**The front.** At depth $x$, $y=\ln(\omega\tau_0)+2\kappa x$. The mean position $y=1$ lies at

$$x_\omega=\frac{1-\ln(\omega\tau_0)}{2\kappa}.$$

Traps well short of $x_\omega$ follow the signal, those well beyond are frozen. Replace $\chi$ at first by a sharp step, 1 before $x_\omega$ and 0 after it. Before the front $Q$ is a real static capacitance $C_q(x)$ obeying $C_q'=e^2N-C_q^2/\varepsilon$. With $k^2=e^2N/\varepsilon$ and $C_s>\varepsilon k$ the solution is

$$C_q=\varepsilon k\coth(kx+\theta_0),\qquad \coth\theta_0=\frac{C_s}{\varepsilon k},$$

because $d\coth\theta/d\theta=1-\coth^2\theta$ gives $C_q'=\varepsilon k^2-C_q^2/\varepsilon$. Behind the front $Q'=-Q^2/\varepsilon$, or $(1/Q)'=1/\varepsilon$, so

$$\frac1C=\frac1{C_q(x_\omega)}+\frac{t-x_\omega}{\varepsilon}.$$

Differentiate with respect to $x_\omega$:

$$\frac{dC}{dx_\omega}=C^2\left(\frac{C_q'}{C_q^2}+\frac1\varepsilon\right)=e^2N\frac{C^2}{C_q^2}.$$

The term $1/\varepsilon$ has cancelled against the one in $C_q'$. Since $dx_\omega/d\ln\omega=-1/(2\kappa)$, and since the equation for $1/C$, multiplied by $C$, gives $C/C_q=1-C(t-x_\omega)/\varepsilon$, with $C_{ox}=\varepsilon/t$,

$$-\frac{dC}{d\ln\omega}=\frac{e^2N}{2\kappa}\left[1-\frac{C}{C_{ox}}\left(1-\frac{x_\omega}{t}\right)\right]^2.\tag{1}$$

The semiconductor capacitance no longer appears explicitly. Each decade moves the front by $\ln10/(2\kappa)=0.31$ nm and exposes an equal number of traps. The bracket is the ratio of the ac potential at the front to that at the gate. In the example below its square falls by 30 % between 1 kHz and 1 MHz, so $C$ is only roughly linear in $\ln\omega$.

**The loss and the finite width.** Let $\chi$ differ from the step by $\delta\chi$. To first order $\delta Q'=e^2N\delta\chi-2Q\,\delta Q/\varepsilon$. Because $(\varphi^2)'=2\varphi\varphi'=2\varphi^2Q/\varepsilon$, the product rule gives $(\varphi^2\delta Q)'=\varphi^2e^2N\delta\chi$, and with $\delta Q(0)=0$

$$\delta Q(t)=\int_0^t\left(\frac{\varphi(x)}{\varphi(t)}\right)^2e^2N\,\delta\chi\,dx.\tag{2}$$

If $\varphi$ changes little across the front, the squared ratio may be taken at $x_\omega$, where it is $(C/C_q)^2$. The real part of $\delta\chi$ then integrates to zero, because the step was placed at the mean. For the imaginary part, $u f/(1+u^2f^2)=\frac12\mathrm{sech}(y+\ln f)$ has area $\pi/2$ in $y$ for each $f$, and $dx=dy/(2\kappa)$. Hence

$$\frac G\omega=\frac\pi2\,\frac{e^2N}{2\kappa}\left(\frac C{C_q}\right)^2=\frac\pi2\left(-\frac{dC}{d\ln\omega}\right).\tag{3}$$

Equations (1) and (3) are leading-order results. They need $C_q/(2\kappa\varepsilon)$ and $e^2N/(2\kappa C_q)$ to be small; here these are about 0.03 and 0.01. They also need $x_\omega$ to lie several times $1/(2\kappa)=0.13$ nm from either face.

**Weak traps.** For small $N$ the width can be kept. Use the trap-free oxide as reference in (2), with the whole of $\chi$ as perturbation. There $\varphi\propto1+C_sx/\varepsilon$, so $\varphi(x)/\varphi(t)=C_\infty(1/C_s+x/\varepsilon)$ with $1/C_\infty=1/C_s+t/\varepsilon$. In the slope this squared lever is averaged over a peak with mean depth $x_\omega$ and variance $(1+\pi^2/12)/(2\kappa)^2$. The mean of a square is the squared mean plus the variance:

$$-\frac{dC}{d\ln\omega}=\frac{e^2N}{2\kappa}C_\infty^2\left[\left(\frac1{C_s}+\frac{x_\omega}\varepsilon\right)^2+\frac{1+\pi^2/12}{(2\kappa\varepsilon)^2}\right].$$

For $G/\omega$ the prefactor gains $\pi/2$ and $\pi^2/12$ becomes $\pi^2/4$, the variance of the sech peak. At 1 MHz the width terms add 0.16 % to the slope and 0.3 % to the loss.

## The capacitor of the argument, recomputed

The capacitances quoted at the start are those of a model with no interface traps. It has $N=10^{19}$ cm⁻³ eV⁻¹, $C_s=2.5$ µF/cm² and an oxide of relative permittivity 8, so $C_{ox}=1.417$ µF/cm². With $N$ counted per eV, $e^2N/(2\kappa)=0.0215$ µF/cm².

At 1 kHz, $\ln(\omega\tau_0)=\ln(6283\times2\times10^{-12})=-18.19$ and $x_\omega=0.1342\times19.19=2.575$ nm. The bracket in (1) is $1-0.7154\times0.485=0.653$. The slope is $0.0215\times0.653^2=0.00917$ µF/cm² per unit of $\ln\omega$, or 0.0211 per decade. Equation (3) gives $G/\omega=0.0144$ µF/cm². Numerical solution of Poisson's equation, with the trap rates summed over energy, gives 0.0212 and 0.0145. At 1 MHz, where $x_\omega=1.65$ nm, the law gives 0.01475 and the numerical slope is 0.01480 per decade. In all, $C$ at 1 kHz exceeds $C$ at 1 MHz by 5.6 %.

Equation (1) can be inverted for $N$ if $\kappa$, $\tau_0$, $t$ and $C_{ox}$ are known. Applied to the numerical slopes, it returns $1.003\times10^{19}$ cm⁻³ eV⁻¹ at each of four frequencies from 1 kHz to 1 MHz. A second case, with $N=3\times10^{19}$, $C_s=1.2$ µF/cm² and 30 kHz, returns $3.015\times10^{19}$. Since $\kappa$ enters both the prefactor and $x_\omega$, an error of 1 % in $\kappa$ changes $N$ by about 2 %. The time $\tau_0$ enters only through the logarithm in $x_\omega$: a factor of 2 in $\tau_0$ changes $N$ by 4 to 5 %.

Now the formula used in the argument. It subtracts the oxide in series and takes the difference:

$$e^2D_{app}=S_{lo}-S_{hi},\qquad \frac1S=\frac1C-\frac1{C_{ox}}.$$

The two values of $S$ are 3.56 and 2.98 µF/cm², and $D_{app}=3.6\times10^{12}$ cm⁻² eV⁻¹, though the interface density is zero. Nor is this the areal density of border traps between the two front positions, which is $9.3\times10^{11}$. From the front formula, $1/S=1/C_q-x_\omega/\varepsilon$, so $dS/dx_\omega=e^2N(S/C_q)^2$, and $S/C_q=1/(1-x_\omega C_q/\varepsilon)$ exceeds 1. The formula refers charge inside the oxide to the interface and thereby overstates it, here by a factor of 3.9.

## What the data cannot decide

It would be a second error to conclude that interface traps are excluded. Give interface traps a spread of cross sections $\sigma e^{-2\kappa x}$, where $x$ is now a mere label, and a capacitance density $dS/dx=e^2N(S/C_q)^2$ per label. Those that follow the signal add $S(x_\omega)-S(0)$ to $C_s=S(0)$. The total is $S(x_\omega)$, as before. At the four frequencies this imitation differs from the border-trap result by at most 0.08 % in $C$ and 1.3 % in $G/\omega$.

A thicker oxide at the same surface density would not separate the two within this model, because $S(x_\omega)$ does not contain $t$. What the interface reading must justify is a population whose cross sections extend continuously through $10^{-24}$ to $10^{-20}$ cm². Traps with $\sigma=10^{-15}$ cm², which respond at these frequencies in depletion, cannot be the same ones.

## How far a real capacitor departs from this model

The parameters are rough typical values for Al2O3 on InP. At an oxide field of 1.5 MV/cm, about a fifth of a rough breakdown field, the sheet density is $6.6\times10^{12}$ cm⁻². A one-subband variational estimate then gives $C_s=2.53$ µF/cm², close to the chosen value. It omits nonparabolicity and the higher subbands, which are also occupied at this density. Including them, with a parabolic band, raises $C_s$ to about 2.9 µF/cm² and lowers the 5.6 % to about 5.1 %. Changing one thing at a time, the 5.6 % becomes 6.2 % with the barrier tilted by the field, 5.3 % for purely elastic exchange, and 4.8 % if a 40 % heavier electron mass alters $C_s$. If capture needs a thermal activation of 0.2 eV, it becomes 3.8 % at 300 K: the front retreats towards the interface by $0.2\ \mathrm{eV}/(2\kappa kT)\approx1.0$ nm, where the lever is shorter. A series resistance of 0.005 Ω cm² lowers $C$ at 1 MHz by 0.15 %, and rough estimates of direct tunnelling put the gate leakage conductance between about 0.03 and 3 % of the border-trap conductance at 1 kHz, depending on the prefactor assumed and on whether the barrier is counted from the Fermi level or from the subband. Conduction through the traps themselves is not included in this figure.

The assumption most exposed in a 5 nm film is that the gate takes no part. Traps at distance $x'$ from the gate that exchange with it are driven by the potential difference to the gate, a fraction $(C_\infty/C_{ox})(x'/t)$ of the whole, and for weak traps they enter $C$ with its square. If $N$, $\kappa$ and $\tau_0$ were the same on that side, the slope at 1 MHz would grow by $0.2104^2/0.5722^2\approx14$ % in this weak-trap estimate, and by about 17 % at the density $N=10^{19}$ cm⁻³ eV⁻¹ used here. The two fronts would meet at $t/2$ when $\ln(\omega\tau_0)=1-\kappa t$, near 1.8 kHz. Below that frequency nearly all traps would already follow one electrode, and the dispersion would die out. Traps near $t/2$ would also pass a steady current from one electrode to the other. For elastic exchange and small bias, the two rates in series give the conductance $e^2N\int_0^t dx/[\tau(x)+\tau(t-x)]\approx(\pi/2)(e^2N/2\kappa)\,e^{-\kappa t}/\tau_0\approx1.4\times10^{-4}$ S/cm², more than the border-trap conductance of $9.1\times10^{-5}$ S/cm² at 1 kHz. The 1 kHz values above therefore belong to the one-sided model; a film this thin with an active gate side would depart from them.

The argument should be revised accordingly. The dispersion shows that charge is exchanged over a broad range of times. Its attribution to the interface, and the density derived from it, do not follow. The numerical output below lists the inputs and most of the results.

## Computed values

```
INPUTS: Al2O3 on n-InP, rough typical values
oxide 5.0 nm, permittivity 8.0, T 300.0 K
barrier 2.3 eV, oxide mass 0.23 m0
InP mass 0.08 m0, permittivity 12.5
n 1.0e+19 cm^-3, sigma 1.0e-15 cm2, v 5.0e+07 cm/s
border traps N 1.0e+19 cm^-3 eV^-1, Cs 2.5 uF/cm2
INTERMEDIATE VALUES
Cox 1.4167, C without traps 0.9043 uF/cm2
kappa 3.726 nm^-1, 1/(2 kappa) 0.1342 nm
tau0 2.00e-12 s, depth per decade 0.309 nm
e^2 N/(2 kappa) 0.02150 uF/cm2
static screening length 1/k 6.65 nm
BORDER TRAPS: f, depth, C, G/w (Hz, nm, uF/cm2, uF/cm2)
  1e+03  2.575  1.01346  0.01446
  1e+04  2.266  0.99345  0.01289
  1e+05  1.957  0.97565  0.01145
  1e+06  1.648  0.95988  0.01011
fall of C per decade: f, numerical, law (uF/cm2); extracted N
  1e+03  0.02117  0.02111  1.003e+19
  1e+04  0.01887  0.01882  1.003e+19
  1e+05  0.01676  0.01671  1.003e+19
  1e+06  0.01480  0.01475  1.003e+19
largest error of sharp-front C: 0.0585 %
second case: N set 3.0e+19, extracted 3.015e+19
C(1 kHz)/C(1 MHz) - 1: 5.581 %
INTERFACE TRAPS
Dit 5.0e+12 cm^-2 eV^-1: C 0.9913 uF/cm2
their relative dispersion, 1 kHz to 1 MHz: 3.3e-12
sigma needed at 1 kHz, 1 MHz: 4.6e-24, 4.6e-21 cm2
or n needed at 31.6 kHz: 1.46e+12 cm^-3
shares of the fall in the three decades, low f first:
  one slow interface group: [0.166 0.672 0.162]
  border traps:             [0.373 0.332 0.294]
apparent Dit from high-low formula 3.64e+12 cm^-2 eV^-1
border traps in probed slice 9.27e+11 cm^-2 eV^-1
imitation by spread interface traps, largest misfit:
  C 0.0769 %, G/w 1.28 %
NEGLECTED EFFECTS: C(1 kHz)/C(1 MHz) - 1 becomes
  barrier tilt at 1.5 MV/cm: 6.228 %
  elastic exchange: 5.328 %
  capture activated by 0.2 eV, 300 K: 3.773 %
  same, 400 K: 4.200 %
  InP mass 40 % heavier: 4.827 %
Cs from one-subband estimate 2.533 uF/cm2
sheet density 6.63e+12 cm^-2, subband 0.332 eV
filling above subband 0.198 eV = 7.7 kT
series 0.005 ohm cm2 shifts C(1 MHz) by -0.154 %
gate leakage conductance 1.5e-07 S/cm2
border-trap conductance at 1 kHz 9.1e-05 S/cm2
field / rough breakdown field (8.0 MV/cm): 0.19
```
